**Carbon monoxide limit for the carbothermal nitridation of silica**

For 3 SiO2 + 6 C + 2 N2 → Si3N4 + 6 CO with ideal gases and pure solids, the highest CO pressure that permits reaction is \(p_{\mathrm{CO}}=K^{1/6}p_{\mathrm{N_2}}^{1/3}\), with pressures in units of 1 bar and \(K\) the equilibrium constant. The program obtains the reaction coefficients from the null space of the composition matrix. It minimizes the total Gibbs energy of a closed reactor and asserts that the resulting pressures obey the formula, with exponent 1/3 in the nitrogen partial pressure. It also asserts that the reaction changes direction between 1 % below and 1 % above the limit. A search for the solid of lowest grand potential per silicon atom confirms the limits for nitride, carbide and oxynitride. With round model parameters at 1650 K, the output gives a CO limit of 0.247 bar at 1 bar of nitrogen and 0.495 bar at 8 bar. It also shows that carbide displaces the nitride below 0.51 bar of nitrogen, and that a trial oxynitride stability of −20 kJ/mol roughly halves the CO limit for pure nitride.

## Check in Python

```python
# Result under test: for 3 SiO2 + 6 C + 2 N2 -> Si3N4 + 6 CO with pure solids
# and ideal gases, the highest CO pressure that permits reaction is
#     p_CO = K**(1/6) * p_N2**(1/3)     (pressures in units of 1 bar),
# K = exp(-dG/(R T)), dG = dH - T dS = standard Gibbs energy of reaction.
# Thermochemical inputs are round model values of rough typical size.
# Energies in J/mol, entropies in J/(mol K), temperatures in K.
import numpy as np
import sympy as sp
from scipy.constants import R, bar, torr
from scipy.optimize import brentq, minimize_scalar

T = 1650.0
DH, DS = 1270e3, 700.0              # silica to nitride
DH_CARBIDE, DS_CARBIDE = 530e3, 310.0   # Si3N4 + 3 C -> 3 SiC + 2 N2
G_OXY = -20e3                       # Si3N4 + SiO2 -> 2 Si2N2O, trial value
DH_SIO, DS_SIO = 670e3, 330.0       # SiO2 + C -> SiO + CO
DH_CO2, DS_CO2 = 170e3, 175.0       # C + CO2 -> 2 CO
B_GAS = 30e-6                       # second virial coefficient, m3/mol
DV_SOLID = -70e-6                   # volume change of solids, m3/mol
DH_ERROR = 50e3
A_SILICA = 0.5


def gibbs(dh, ds, temp=T):
    return dh - temp * ds


def constant(dh, ds, temp=T):
    return np.exp(-gibbs(dh, ds, temp) / (R * temp))


def limit(p_n2, temp=T):
    """Derived formula for the highest CO pressure, in bar."""
    return constant(DH, DS, temp) ** (1 / 6) * p_n2 ** (1 / 3)


# --- Element balance from the null space of the composition matrix ---
# Each formula lists the numbers of Si, O, C, N atoms.
ATOMS = {"SiO2": (1, 2, 0, 0), "C": (0, 0, 1, 0), "N2": (0, 0, 0, 2),
         "CO": (0, 1, 1, 0), "Si3N4": (3, 0, 0, 4),
         "Si2N2O": (2, 1, 0, 2), "SiC": (1, 0, 1, 0)}


def balance(names):
    null = sp.Matrix([ATOMS[n] for n in names]).T.nullspace()
    assert len(null) == 1
    return dict(zip(names, null[0]))


nu = balance(["SiO2", "C", "N2", "Si3N4", "CO"])
nu = {name: value / nu["Si3N4"] for name, value in nu.items()}
assert nu == {"SiO2": -3, "C": -6, "N2": -2, "Si3N4": 1, "CO": 6}
for start, product in [("SiO2", "Si3N4"), ("SiO2", "Si2N2O"),
                       ("Si2N2O", "Si3N4")]:
    step = balance([start, "C", "N2", product, "CO"])
    assert -step["N2"] / step["CO"] == sp.Rational(1, 3)


# --- Closed reactor: total Gibbs energy as a function of reaction extent ---
def total_gibbs(extent, n2_start, co_start, pressure, a_silica=1.0):
    """Total Gibbs energy over RT; constant terms of the solids dropped."""
    n2, co = n2_start - 2 * extent, co_start + 6 * extent
    total = n2 + co
    solids = extent * (gibbs(DH, DS) / (R * T) - 3 * np.log(a_silica))
    return (solids + n2 * np.log(n2 / total * pressure)
            + co * np.log(co / total * pressure))


def reactor(n2_start, co_start, pressure, a_silica=1.0):
    """Partial pressures of N2 and CO at the minimum of Gibbs energy."""
    low, high = -co_start / 6 + 1e-9, n2_start / 2 - 1e-9
    best = minimize_scalar(
        total_gibbs, bounds=(low, high), method="bounded",
        args=(n2_start, co_start, pressure, a_silica),
        options={"xatol": 1e-11, "maxiter": 500})
    assert best.success
    n2, co = n2_start - 2 * best.x, co_start + 6 * best.x
    return pressure * n2 / (n2 + co), pressure * co / (n2 + co)


totals = np.array([1.0, 2.0, 4.0, 8.0, 16.0])
states = np.array([reactor(10.0, 0.0, p) for p in totals])
# Flat minimum: double precision fixes the extent to about 1e-7.
assert np.allclose(states[:, 1], limit(states[:, 0]), rtol=1e-5)
slope = np.polyfit(np.log(states[:, 0]), np.log(states[:, 1]), 1)[0]
assert abs(slope - 1 / 3) < 1e-5
slope_total = np.polyfit(np.log(totals), np.log(states[:, 1]), 1)[0]
assert abs(slope_total - 1 / 3) > 0.005
# A gas too rich in CO runs backward to the same equilibrium.
assert np.allclose(reactor(4.0, 6.0, 1.0), states[0], rtol=1e-5)
# Reduced silica activity changes the prefactor only.
for p in (1.0, 8.0):
    n2_low, co_low = reactor(10.0, 0.0, p, A_SILICA)
    assert abs(co_low / limit(n2_low) - A_SILICA ** 0.5) < 1e-5

# Direction of reaction on the two sides of the limit.
for p_n2 in (1.0, 8.0):
    for factor, sign in ((0.99, -1), (1.01, 1)):
        p_co = factor * limit(p_n2)
        h = 1e-5
        args = (100 * p_n2, 100 * p_co, p_n2 + p_co)
        rate = (total_gibbs(h, *args) - total_gibbs(-h, *args)) / (2 * h)
        assert np.sign(rate) == sign


# Fixed total pressure: cubic equation against the minimization.
def fixed_total(pressure):
    k = limit(1.0)
    return brentq(lambda p: p + (p / k) ** 3 - pressure, 0, pressure)


assert np.allclose([fixed_total(p) for p in totals], states[:, 1], rtol=1e-5)

# --- Stable solid in contact with carbon at given gas pressures ---
# Energy zero: SiO2, C, N2 and CO, one reference for each element.
g_nitride = gibbs(DH, DS)
ENERGY = {"SiO2": 0.0, "Si3N4": g_nitride,
          "Si2N2O": (g_nitride + G_OXY) / 2,
          "SiC": (g_nitride + gibbs(DH_CARBIDE, DS_CARBIDE)) / 3}


def stable(p_n2, p_co, solids):
    mu_o, mu_n = R * T * np.log(p_co), R * T * np.log(p_n2) / 2

    def grand(name):
        si, o, _, n = ATOMS[name]
        return (ENERGY[name] - o * mu_o - n * mu_n) / si
    return min(solids, key=grand)


def highest_co(p_n2, solids, wanted):
    """Highest CO pressure at which a wanted solid is the stable one."""
    low, high = np.log(1e-4), np.log(1e3)
    assert stable(p_n2, np.exp(low), solids) in wanted
    assert stable(p_n2, np.exp(high), solids) not in wanted
    for _ in range(70):
        mid = (low + high) / 2
        if stable(p_n2, np.exp(mid), solids) in wanted:
            low = mid
        else:
            high = mid
    return np.exp(low)


def n2_minimum(temp=T):
    return constant(DH_CARBIDE, DS_CARBIDE, temp) ** 0.5


three = ["SiO2", "Si3N4", "SiC"]
four = three + ["Si2N2O"]
oxy_up = np.exp(-G_OXY / (6 * R * T))
oxy_down = np.exp(G_OXY / (2 * R * T))
for p_n2 in (1.0, 8.0):
    assert np.isclose(highest_co(p_n2, three, ["Si3N4"]), limit(p_n2))
    assert np.isclose(highest_co(p_n2, four, ["Si3N4", "Si2N2O"]),
                      limit(p_n2) * oxy_up)
    assert np.isclose(highest_co(p_n2, four, ["Si3N4"]),
                      limit(p_n2) * oxy_down)
co_carbide = (constant(DH, DS) * constant(DH_CARBIDE, DS_CARBIDE)) ** (1 / 6)
for p_n2 in (0.1, 0.3):
    assert p_n2 < n2_minimum()
    assert np.isclose(highest_co(p_n2, three, ["SiC"]), co_carbide)
    assert limit(p_n2) < co_carbide
assert stable(1.01 * n2_minimum(), 1e-3, four) == "Si3N4"
assert stable(0.99 * n2_minimum(), 1e-3, four) == "SiC"


# --- Size of gas non-ideality and of the solid volume change ---
def real_limit(p_n2, b_gas, dv):
    def driving(p_co):
        pressure = (p_n2 + p_co) * bar
        ln_phi = b_gas * pressure / (R * T)
        return (gibbs(DH, DS) + 6 * R * T * (np.log(p_co) + ln_phi)
                - 2 * R * T * (np.log(p_n2) + ln_phi)
                + dv * (pressure - bar))
    return brentq(driving, 1e-4, 10, xtol=1e-14)


shift_gas = real_limit(8.0, B_GAS, 0.0) / limit(8.0) - 1
shift_solid = real_limit(8.0, 0.0, DV_SOLID) / limit(8.0) - 1
p_all = (8.0 + limit(8.0)) * bar
assert np.isclose(shift_gas, -2 * B_GAS * p_all / (3 * R * T), rtol=0.01)
assert np.isclose(shift_solid, -DV_SOLID * (p_all - bar) / (6 * R * T),
                  rtol=0.01)
assert max(abs(shift_gas), abs(shift_solid)) < 0.01

p1, p8 = limit(1.0), limit(8.0)
p_sio = constant(DH_SIO, DS_SIO) / p1
p_co2 = p1 ** 2 / constant(DH_CO2, DS_CO2)
assert p_sio < 0.01 * p1 and p_co2 < 0.01 * p1
error_factor = np.exp(DH_ERROR / (6 * R * T))

print("INPUTS (round model values)")
print(f"temperature: {T:.0f} K")
print(f"nitridation dH: {DH/1e3:.0f} kJ/mol; dS: {DS:.0f} J/(mol K)")
print(f"carbide dH: {DH_CARBIDE/1e3:.0f} kJ/mol; "
      f"dS: {DS_CARBIDE:.0f} J/(mol K)")
print(f"oxynitride trial g: {G_OXY/1e3:.0f} kJ/mol")
print(f"SiO gas dH: {DH_SIO/1e3:.0f} kJ/mol; dS: {DS_SIO:.0f} J/(mol K)")
print(f"CO2 + C dH: {DH_CO2/1e3:.0f} kJ/mol; dS: {DS_CO2:.0f} J/(mol K)")
print(f"gas virial coefficient: {B_GAS*1e6:.0f} cm3/mol")
print(f"solid volume change: {DV_SOLID*1e6:.0f} cm3/mol")
print("MAIN RESULT")
print("coefficients:", ", ".join(f"{n} {v}" for n, v in nu.items()))
print(f"RT: {R*T/1e3:.3f} kJ/mol")
print(f"standard Gibbs energy: {gibbs(DH, DS)/1e3:.1f} kJ/mol")
print(f"ln K: {np.log(constant(DH, DS)):.3f} (no unit)")
print(f"K: {constant(DH, DS):.3e} (no unit)")
print(f"K^(1/6): {constant(DH, DS)**(1/6):.4f} (no unit)")
print(f"CO limit at N2 1 bar: {p1:.4f} bar = {p1*bar/torr:.0f} Torr")
print(f"CO limit at N2 8 bar: {p8:.4f} bar = {p8*bar/torr:.0f} Torr")
print(f"exponent in N2 pressure, from minimization: {slope:.5f}")
print(f"fitted exponent in total pressure, 1-16 bar: {slope_total:.4f}")
for temp in (1600.0, 1700.0):
    print(f"CO limit at {temp:.0f} K, N2 1 bar: {limit(1.0, temp):.4f} bar")
print("FIXED TOTAL PRESSURE (from minimization)")
for i in (0, 3):
    print(f"total {totals[i]:.0f} bar: N2 {states[i, 0]:.4f} bar, "
          f"CO {states[i, 1]:.4f} bar")
print("LIMITS OF THE MODEL")
for temp in (1600.0, T, 1700.0):
    print(f"least N2 against carbide at {temp:.0f} K: "
          f"{n2_minimum(temp):.3f} bar")
print(f"CO limit for silica to carbide: {co_carbide:.4f} bar")
print(f"nitride CO limit at N2 0.3 bar: {limit(0.3):.4f} bar")
print(f"silica to oxynitride, factor on limit: {oxy_up:.3f}")
print(f"oxynitride to nitride, factor on limit: {oxy_down:.3f}")
print(f"silica to oxynitride, N2 1 bar: {p1*oxy_up:.4f} bar CO")
print(f"oxynitride to nitride, N2 1 bar: {p1*oxy_down:.4f} bar CO")
print(f"dH error of {DH_ERROR/1e3:.0f} kJ/mol: factor {error_factor:.2f}")
print(f"silica activity {A_SILICA}: factor {co_low/limit(n2_low):.3f}")
print(f"gas non-ideality at N2 8 bar: {100*shift_gas:.3f} %")
print(f"solid volume change at N2 8 bar: {100*shift_solid:.3f} %")
print(f"SiO pressure at CO limit, N2 1 bar: {p_sio:.2e} bar")
print(f"CO2 pressure at CO limit, N2 1 bar: {p_co2:.2e} bar")
print("all good")
```

It prints:

```
INPUTS (round model values)
temperature: 1650 K
nitridation dH: 1270 kJ/mol; dS: 700 J/(mol K)
carbide dH: 530 kJ/mol; dS: 310 J/(mol K)
oxynitride trial g: -20 kJ/mol
SiO gas dH: 670 kJ/mol; dS: 330 J/(mol K)
CO2 + C dH: 170 kJ/mol; dS: 175 J/(mol K)
gas virial coefficient: 30 cm3/mol
solid volume change: -70 cm3/mol
MAIN RESULT
coefficients: SiO2 -3, C -6, N2 -2, Si3N4 1, CO 6
RT: 13.719 kJ/mol
standard Gibbs energy: 115.0 kJ/mol
ln K: -8.383 (no unit)
K: 2.288e-04 (no unit)
K^(1/6): 0.2473 (no unit)
CO limit at N2 1 bar: 0.2473 bar = 185 Torr
CO limit at N2 8 bar: 0.4946 bar = 371 Torr
exponent in N2 pressure, from minimization: 0.33333
fitted exponent in total pressure, 1-16 bar: 0.3590
CO limit at 1600 K, N2 1 bar: 0.1527 bar
CO limit at 1700 K, N2 1 bar: 0.3893 bar
FIXED TOTAL PRESSURE (from minimization)
total 1 bar: N2 0.7730 bar, CO 0.2270 bar
total 8 bar: N2 7.5156 bar, CO 0.4844 bar
LIMITS OF THE MODEL
least N2 against carbide at 1600 K: 0.279 bar
least N2 against carbide at 1650 K: 0.510 bar
least N2 against carbide at 1700 K: 0.899 bar
CO limit for silica to carbide: 0.1975 bar
nitride CO limit at N2 0.3 bar: 0.1656 bar
silica to oxynitride, factor on limit: 1.275
oxynitride to nitride, factor on limit: 0.482
silica to oxynitride, N2 1 bar: 0.3153 bar CO
oxynitride to nitride, N2 1 bar: 0.1193 bar CO
dH error of 50 kJ/mol: factor 1.84
silica activity 0.5: factor 0.707
gas non-ideality at N2 8 bar: -0.124 %
solid volume change at N2 8 bar: 0.064 %
SiO pressure at CO limit, N2 1 bar: 4.30e-04 bar
CO2 pressure at CO limit, N2 1 bar: 1.06e-05 bar
all good
```
